# Carbon on nitrogen and gallium sites in GaN at equilibrium, part 2

Carbon in GaN is an acceptor, \(\mathrm{C_N^-}\), on a nitrogen site and a donor, \(\mathrm{C_{Ga}^+}\), on a gallium site. We seek the ratio \(R\) of their densities at the temperature \(T\) where atoms can still change sites. Energies are in eV, \(k\) is Boltzmann's constant, and the Fermi level \(E_F\) is measured from the valence-band edge; \(\eta=E_F/kT\).

For dilute, non-interacting centres in equilibrium,

\[
R=\exp\!\left(\frac{2E_F-W}{kT}\right),
\tag{1}
\]

\[
W=(E_A-E_{\rm N}+\mu_{\rm N})-(E_D-E_{\rm Ga}+\mu_{\rm Ga}).
\tag{2}
\]

Here \(E_A\), \(E_D\), \(E_{\rm N}\) and \(E_{\rm Ga}\) are the site free energies of the two charged centres and the host atoms, and \(\mu_{\rm N}\), \(\mu_{\rm Ga}\) and \(\mu_{\rm C}\) are chemical potentials. In equilibrium with both host reservoirs, \(\mu_{\rm Ga}+\mu_{\rm N}=\mu_{\rm GaN}\), the free energy per formula unit.

With \(P\) the probability of a site's state, the formation free energies \(G_D\) and \(G_A\) obey

\[
\frac{P(\mathrm{C_{Ga}^+})}{P(\mathrm{Ga})}=e^{-G_D/kT},
\qquad
G_D=E_D-E_{\rm Ga}+\mu_{\rm Ga}-\mu_{\rm C}+E_F .
\tag{4}
\]

\[
\frac{P(\mathrm{C_N^-})}{P(\mathrm{N})}=e^{-G_A/kT},
\qquad
G_A=E_A-E_{\rm N}+\mu_{\rm N}-\mu_{\rm C}-E_F .
\tag{5}
\]

The densities of charged acceptors and donors are \(A\) and \(D\), those of their neutral states \(A_0\) and \(D_0\), and those of electrons and holes \(n\) and \(p\). With charge-transition levels \(\varepsilon_A\), \(\varepsilon_D\) and neutral-state degeneracies \(g_A\), \(g_D\),

\[
\frac{A_0}{A}=g_Ae^{(\varepsilon_A-E_F)/kT}\equiv a,
\qquad
\frac{D_0}{D}=g_De^{(E_F-\varepsilon_D)/kT}\equiv d .
\]

The ratio of all carbon on nitrogen sites to all carbon on gallium sites is \(R_{\rm tot}=R(1+a)/(1+d)\). The example uses \(\varepsilon_A=0.9\) eV, \(g_A=4\), \(\varepsilon_D=2.77\) eV at 1300 K and \(g_D=2\).

The closing list of values also covers earlier checks: small-crystal sums, a closed crystal with fixed carbon content, the effect of nitrogen pressure, and the slope of \(\ln R_{\rm tot}\) against \(\eta\).

### Carbon that sets its own Fermi level

In a uniform layer \(E_F\) follows from charge neutrality. Let the layer also contain a fixed density \(N_{\rm Si}\) of ionized silicon donors:

\[
p+D+N_{\rm Si}=n+A .
\tag{14}
\]

Put \(u=\mu_{\rm C}/kT\). For dilute carbon, \(G_A\) and \(G_D\) give \(A\propto e^{u+\eta}\) and \(D\propto e^{u-\eta}\). For nondegenerate carriers, \(n\propto e^{\eta}\) and \(p\propto e^{-\eta}\). Differentiating (14) at fixed \(T\), \(W\) and \(N_{\rm Si}\) gives

\[
-p\,d\eta+D(du-d\eta)=n\,d\eta+A(du+d\eta),
\]

and collecting terms,

\[
(D-A)\,du=(n+p+A+D)\,d\eta .
\]

Since \(\ln R=2\eta-W/kT\), its change is \(2\,d\eta\), so

\[
\frac{d\ln R}{d(\mu_{\rm C}/kT)}=\frac{2(D-A)}{n+p+A+D}.
\tag{15}
\]

When acceptors outnumber donors, added carbon lowers \(E_F\), and this makes further acceptors less favourable. The feedback drives \(R\) towards one. The magnitude of (15) cannot exceed 2, because \(|D-A|\le A+D\).

Two limits follow. With little carbon in an n-type layer, \(n\approx N_{\rm Si}\). Writing \(E_g\) for the gap and \(N_c\) for the effective density of conduction states, \(n=N_ce^{(E_F-E_g)/kT}\) gives

\[
E_F\approx E_g-kT\ln\frac{N_c}{N_{\rm Si}} .
\tag{16}
\]

Carbon then has little influence on \(E_F\), and \(R\) is nearly constant.

With much carbon, \(E_F\) moves towards \(W/2\). If \(W/2\) lies far enough from both band edges, \(n\) and \(p\) are then small beside \(N_{\rm Si}\), and (14) becomes \(A-D\approx N_{\rm Si}\). If neutral carbon is a small part of the total density \(C\), then \(A+D\approx C\). Adding and subtracting these relations gives \(2A\approx C+N_{\rm Si}\) and \(2D\approx C-N_{\rm Si}\), hence

\[
R\approx\frac{C+N_{\rm Si}}{C-N_{\rm Si}},
\qquad
E_F=\frac W2+\frac{kT}{2}\ln R .
\tag{17}
\]

For \(C\gg N_{\rm Si}\), \(R\) tends to one and \(E_F\) to \(W/2\). This is self-compensation: nearly half the carbon acts as donors against the other half.

### A carbon-doped buffer grown at 1300 K

The example is a buffer layer for a GaN power transistor, with \(N_{\rm Si}=10^{17}\) cm\(^{-3}\). At 1300 K, \(kT=0.1120\) eV. Rough typical values are used for the gap at growth, 2.8 eV, and for the electron and hole masses, 0.2 and 1.5 free-electron masses, which give \(N_c=2.025\times10^{19}\) cm\(^{-3}\). The carbon levels are those used above. \(W=3.20\) eV is a round model parameter for one growth condition, so the crossing \(R=1\) lies at \(E_F=1.60\) eV.

At fixed \(E_F\), a rise of 0.1 eV multiplies \(R\) by \(e^{0.2/0.1120}=5.96\). At 2.0 eV the ratio is \(e^{0.80/0.1120}=1.26\times10^3\), whatever the carbon supply. Neutrality changes the picture:

| \(C\) (cm\(^{-3}\)) | \(E_F\) (eV) | \(R\) | slope (15) |
|---|---|---|---|
| \(10^{15}\) | 2.204 | \(4.82\times10^4\) | −0.020 |
| \(10^{16}\) | 2.193 | \(3.98\times10^4\) | −0.200 |
| \(10^{17}\) | 1.828 | 59.0 | −1.868 |
| \(10^{18}\) | 1.611 | 1.22 | −0.200 |
| \(10^{19}\) | 1.601 | 1.02 | −0.020 |

For little carbon, (16) gives \(2.8-0.1120\ln(202.5)=2.205\) eV, and (1) gives \(R=4.9\times10^4\), close to the first row. For \(10^{19}\) cm\(^{-3}\), (17) gives \(10.1/9.9=1.020\). The steepest of the five slopes occurs where carbon matches silicon. There \(A=9.82\times10^{16}\) and \(D=1.7\times10^{15}\) cm\(^{-3}\), and neutrality leaves \(n\approx3.5\times10^{15}\) cm\(^{-3}\). Acceptors dominate the denominator of (15), so the slope comes near \(-2\). In a test at all five rows, numerical differentiation of the neutral solutions agreed with (15) to one part in \(10^4\), apart from an absolute allowance of \(10^{-6}\).

From the first row to the last, \(\mu_{\rm C}\) rises by 1.558 eV while \(E_F\) falls by 0.603 eV. The acceptor density therefore grows by \(e^{(1.558-0.603)/0.1120}\approx5\times10^3\). At fixed \(E_F\) it would have grown by \(e^{1.558/0.1120}\approx1.1\times10^6\), with \(R\) unchanged.

### After cooling

Suppose that the atoms of the \(10^{19}\) cm\(^{-3}\) layer freeze in place after growth and that electrons alone reach equilibrium at 300 K. The balance of the frozen dopants is the excess

\[
X=(A+A_0)-(D+D_0)-N_{\rm Si}=A_0-D_0+p-n ,
\]

where (14) at the growth temperature gives the second form. Neutral acceptors are 0.76 % of \(\mathrm{C_N}\), and the result is \(X=3.8\times10^{16}\) cm\(^{-3}\).

At 300 K nearly all donors have given their electrons to acceptors, and \(X\) acceptors stay neutral. With \(A\approx5.03\times10^{18}\) cm\(^{-3}\) charged acceptors and \(kT=0.02585\) eV,

\[
E_F=\varepsilon_A+kT\ln\frac{g_AA}{X}
=0.9+0.02585\ln(530)=1.06\ \text{eV}.
\]

The hole density is about 70 cm\(^{-3}\), so the model layer is semi-insulating. This outcome rests on a small difference between large densities, and a value of \(W\) larger by 0.6 eV reverses it, as shown below. About 0.45 eV is already enough.

### Sizes of the neglected effects

The gap is taken as 3.4 eV at 300 K, so it narrows by 0.6 eV up to the growth temperature. How the narrowing divides between the two bands is not part of the model. If the valence edge rises by \(\delta\) against fixed site energies, the extra electron of \(\mathrm{C_N^-}\) and the missing one of \(\mathrm{C_{Ga}^+}\) change \(W\) to \(W-2\delta\). For \(\delta=0.30\) eV, \(R\) at fixed \(E_F\) grows by \(e^{0.60/0.1120}=212\).

Under neutrality at \(C=10^{19}\) cm\(^{-3}\), with the carbon levels kept at their distances from the band edges, most of this change is absorbed by \(E_F\). An upward shift of 0.30 eV gives \(E_F=1.301\) eV, \(R=1.022\) and \(R_{\rm tot}=1.136\). An equal downward shift gives 1.901 eV, 1.019 and 1.0185. In the downward case, carbon on nitrogen sites exceeds carbon on gallium sites by

\[
C\,\frac{R_{\rm tot}-1}{R_{\rm tot}+1}=10^{19}\times\frac{0.0185}{2.0185}
\approx9.2\times10^{16}\ \text{cm}^{-3}.
\]

This is less than \(N_{\rm Si}\). About \(8\times10^{15}\) cm\(^{-3}\) donors stay uncompensated, and the frozen layer is n-type. Self-compensation persists for both shifts, but the semi-insulating state is lost for the downward one. This loss depends on the \(\mathrm{C_N}\) level moving with the valence edge. If the level stays fixed with the site energies instead, the downward shift leaves an excess of about \(2.8\times10^{16}\) cm\(^{-3}\) acceptors, and the layer remains semi-insulating. If the narrowing of the gap is shared between the two bands, the valence edge moves up, which increases the excess of acceptors. The downward case is equivalent to a value of \(W\) larger by 0.6 eV, which the model does not exclude.

Other errors in \(W\) act in the same way. An error of 0.1 eV changes \(R\) at fixed \(E_F\) by a factor 2.4, and a vibrational entropy difference of \(3k\) would change it by \(e^3=20\). Carrier degeneracy is minor: in the first row it alters \(n\) at given \(E_F\) by 0.17 %. If silicon had the same donor level and degeneracy as \(\mathrm{C_{Ga}}\), neutral silicon would be 1.3 % of the silicon there.

Interactions matter more at \(10^{19}\) cm\(^{-3}\). In the Debye–Hückel estimate, with a rough dielectric constant of 9, the screening length is 2.35 nm and each singly charged centre is lowered by 0.034 eV. The shift goes as the square of the charge, so it cancels from \(G_A-G_D\) and leaves \(R\) at fixed \(E_F\) unchanged. The estimate is crude, because the screening length is shorter than the mean spacing \(C^{-1/3}=4.6\) nm.

An acceptor and a donor on neighbouring sites attract each other. Point charges 0.195 nm apart in the same dielectric have a binding energy \(B=0.82\) eV, again a crude value at one bond length. With \(N_s=4.4\times10^{22}\) cm\(^{-3}\) sites per sublattice and four neighbours per site, the leading-order pair density is the random number of neighbouring pairs times a Boltzmann factor:

\[
[\text{pairs}]=4N_s\,\frac{A}{N_s}\,\frac{D}{N_s}\,e^{B/kT}.
\]

Solved together with neutrality, this places 32 % of the carbon in pairs. A pair is neutral, so, if silicon itself stays unpaired, \(A-D\approx N_{\rm Si}\) still holds for the unpaired centres, whose total density falls to \(6.8\times10^{18}\) cm\(^{-3}\). Their ratio becomes \(6.9/6.7\approx1.03\) instead of 1.02. Silicon on a gallium site can also pair with \(\mathrm{C_N^-}\). With the same binding about a third of it does, \(A-D\) falls to \(6.8\times10^{16}\) cm\(^{-3}\), and the ratio returns to 1.02. The frozen excess \(X\) is more sensitive, because screening and pairing both reduce the amount of neutral \(\mathrm{C_N}\). The two effects weaken each other: screening favours the separated centres over the neutral pair, and pairing lengthens the screening length. Solved together, they put about 23 % of the carbon in pairs and lower \(X\) from \(3.8\times10^{16}\) to about \(2.2\times10^{16}\) cm\(^{-3}\), which is still positive.

### The model beside real buffers

Carbon densities of roughly \(10^{18}\) to \(10^{19}\) cm\(^{-3}\) and growth near 1300 K are in the usual range for carbon-doped GaN buffers. The silicon density chosen here is high for a layer meant to insulate. \(W\) is not a calculated property of GaN, and it shifts with the nitrogen supply, so the crossing at 1.60 eV should not be read as a material constant.

The assumption most open to doubt in real growth is equilibrium throughout a neutral bulk. Atoms enter at a surface, where the Fermi level can differ from its bulk value, and they may be buried before they can change sublattice. If the surface held \(E_F\) at 2.0 eV during incorporation, with \(W\) and \(T\) as here, \(R\) would be \(1.3\times10^3\) in place of 1.02. Hydrogen, native defects and other carbon complexes also enter the charge balance and are left out. Within the equilibrium model, and for \(W=3.20\) eV, adding carbon beyond the silicon density raises acceptors and donors almost equally. The net excess \(X\) still grows with carbon, from \(3.5\times10^{15}\) cm\(^{-3}\) at \(C=10^{18}\) cm\(^{-3}\) to \(3.8\times10^{16}\) cm\(^{-3}\) at \(10^{19}\) cm\(^{-3}\), but it is a small remainder whose sign depends on \(W\). The near-equal division requires \(W/2\) to lie many \(kT\) above \(\varepsilon_A\). A lower \(\mu_{\rm N}\) lowers \(W\) by twice as much, and neutral \(\mathrm{C_N}\) then takes up the added carbon. Between \(10^{18}\) and \(10^{19}\) cm\(^{-3}\), nitrogen sites receive 73 % of it for \(W=2.0\) eV and 93 % for \(W=1.6\) eV, and for \(W=2.0\) eV the excess at \(10^{19}\) cm\(^{-3}\) is \(4.6\times10^{18}\) cm\(^{-3}\). Self-compensation is thus a property of one range of \(W\) and not a general rule for real buffers, where carbon doping is the usual way to obtain semi-insulating GaN. Raising \(E_F\) with more donors does not help, because neutrality then ties \(A-D\) to the larger donor density. A growth surface that holds \(E_F\) well above \(W/2\) while carbon is built in could help, if the atoms are buried before they change sublattice. The numerical output lists the densities of the charged centres for the five rows of the table.

## Values computed for the example and the checks

```
growth T = 1300 K, kT = 0.1120 eV
gap: growth 2.8 eV, 300 K 3.4 eV
masses: electron 0.2, hole 1.5 m_e; eps_r = 9.0
sites per sublattice = 4.40e+22 cm^-3; Si = 1.0e+17 cm^-3
C_N (0/-) = Ev + 0.9 eV; C_Ga (+/0) = Ec - 0.03 eV
neutral degeneracies: C_N 4, C_Ga 2
Nc = 2.025e+19, Nv = 4.159e+20 cm^-3 at growth
W = 3.20 eV; crossing EF = W/2 = 1.60 eV
Charged ratio at fixed EF (any mu_C):
  EF = 1.2 eV: R = 7.918e-04
  EF = 1.6 eV: R = 1.000e+00
  EF = 2.0 eV: R = 1.263e+03
  EF = 2.2 eV: R = 4.489e+04
factor in R per +0.1 eV in EF = 5.961
largest Ga-site carbon filling at EF 1.7 eV = 0.291
factor in R for tenfold N2 pressure = 0.100
closed crystal, EF = 1.65 eV: formula R = 2.4416
  20 C atoms on 2 x 200000 sites: R = 2.4415
  200 C atoms on 2 x 200000 sites: R = 2.4406
  2000 C atoms on 2 x 200000 sites: R = 2.4314
Slope d ln(R_total)/d(EF/kT):
  EF = 0.7 eV: 1.040
  EF = 0.9 eV: 1.200
  EF = 1.6 eV: 1.992
  EF = 2.7 eV: 1.483
Neutral layer; mu_C from first row (eV), EF (eV), densities (cm^-3)
  C total | mu_C | EF | C_N^- | C_Ga^+ | R | dlnR/d(mu_C/kT)
  1e+15 | 0.000 | 2.204 | 9.999e+14 | 2.076e+10 | 4.817e+04 | -0.020
  1e+16 | 0.269 | 2.193 | 9.999e+15 | 2.512e+11 | 3.981e+04 | -0.200
  1e+17 | 0.889 | 1.828 | 9.823e+16 | 1.665e+15 | 58.99 | -1.868
  1e+18 | 1.299 | 1.611 | 5.479e+17 | 4.482e+17 | 1.223 | -0.200
  1e+19 | 1.558 | 1.601 | 5.031e+18 | 4.931e+18 | 1.02 | -0.020
R without carbon feedback (EF = 2.205 eV) = 4.915e+04
heavy-carbon limit (C+Si)/(C-Si) at 1e19 cm^-3 = 1.0202
R_total with neutral centres at 1e19 cm^-3 = 1.0280
neutral share of C_N at 1e19 = 0.0076
frozen excess acceptors = 3.802e+16 cm^-3
300 K: EF = 1.062 eV above Ev
300 K: holes = 6.62e+01, electrons = 1.2e-21 cm^-3
Neglected effects:
  Fermi-Dirac correction to n, first row = 0.17 %
  neutral Si share, first row = 1.26 %
  valence edge moved 0.30 eV: R factor at fixed EF = 212
  edge up, 1e19 C: EF 1.301 eV, R 1.0222, R_total 1.1359
  edge down, 1e19 C: EF 1.901 eV, R 1.0189, R_total 1.0185
  0.1 eV error in W: R factor at fixed EF = 2.44
  3 k_B of vibrational entropy: R factor = 20.1
  Debye length 2.35 nm, equal shift 0.034 eV
  pair binding at 0.195 nm = 0.820 eV
  carbon in pairs at 1e19 = 31.8 %, unpaired R = 1.0298
```
